# Unfolding phonons of disordered hafnium-zirconium oxide with Bloch translations: verification in Python

```python
# RESULT UNDER TEST: a supercell phonon e_J (mass-weighted, normalized) has weights
#   W_J(k) = (1/N) sum_{species,xyz} | sum_l exp(-i k.R_l) e_J(l,species,xyz) |^2
# on the N primitive wavevectors k = Q + G, and sum_k W_J(k) = 1 despite disorder.
# N: primitive cells in the supercell; R_l: ideal lattice label of cell l;
# Q: supercell wavevector; G: supercell reciprocal vectors; J: mode index.
# Wavevectors are fractions of the primitive reciprocal vectors.
# Model: fluorite (Hf,Zr)O2 with central springs; eigenvalues are in (cm^-1)^2.
import numpy as np
from scipy import constants as C

a = 5.1e-10                                   # cubic lattice constant, m
prim = a / 2 * np.array([[0, 1, 1], [1, 0, 1], [1, 1, 0]])
tau = a * np.array([[0, 0, 0], [.25, .25, .25], [.75, .75, .75]])
k_MO, k_OO, k_MM = 60.0, 60.0, 40.0           # spring constants, N/m
m_Hf, m_Zr, m_O = 178.49, 91.224, 15.999      # masses, u
power = 6.0                                   # spring ~ length^-power if distorted
unit = (2 * np.pi * C.c * 100) ** 2           # s^-2 per (cm^-1)^2
u = C.atomic_mass


def grid(n):
    return np.array(list(np.ndindex(n, n, n)))


bonds = []                                    # species, species, cell offset, vector, k
for s1 in range(3):
    for s2 in range(3):
        cations = (s1 == 0) + (s2 == 0)
        length, k0 = {1: (a * 3**.5 / 4, k_MO), 0: (a / 2, k_OO),
                      2: (a / 2**.5, k_MM)}[cations]
        for d in grid(5) - 2:
            v = d @ prim + tau[s2] - tau[s1]
            if abs(np.linalg.norm(v) - length) < 1e-3 * a:
                bonds.append((s1, s2, d, v, k0))
assert len(bonds) == (8 + 12) + 2 * (4 + 6)   # fluorite coordination numbers


def polar_shift(n, size):
    """Oxygens in every second plane normal to x move along z."""
    shift = np.zeros((n**3, 3, 3))
    for s in (1, 2):
        x = ((grid(n) @ prim + tau[s])[:, 0] / a) % 1
        shift[abs(x - .25) < .1, s, 2] = size
    return shift


def dynamical(n, cation_mass, q, scale=None, polar=0.0):
    cells, N = grid(n), n**3
    ar = np.arange(N)
    scale = np.ones(N) if scale is None else scale
    shift = polar_shift(n, polar) if polar else np.zeros((N, 3, 3))
    phi = np.zeros((N, 3, 3, N, 3, 3), complex)
    for s1, s2, d, v, k0 in bonds:
        target = cells + d
        home = target % n
        j = np.ravel_multi_index(home.T, (n, n, n))
        phase = np.exp(2j * np.pi * (target - home) @ np.asarray(q))
        b = v + shift[j, s2] - shift[:, s1]
        r = np.linalg.norm(b, axis=1)
        k = k0 * (np.linalg.norm(v) / r) ** power
        if s1 == 0 and s2 > 0:
            k = k * scale
        if s2 == 0 and s1 > 0:
            k = k * scale[j]
        K = (k / r**2)[:, None, None] * b[:, :, None] * b[:, None, :]
        phi[ar, s1, :, ar, s1, :] += K
        phi[ar, s1, :, j, s2, :] -= K * phase[:, None, None]
    mass = np.column_stack([cation_mass, np.full(N, m_O), np.full(N, m_O)])
    root = np.sqrt(np.repeat(mass.ravel(), 3) * u)
    D = phi.reshape(9 * N, 9 * N) / np.outer(root, root) / unit
    assert np.allclose(D, D.conj().T, atol=1e-6)
    return D.real.copy() if np.abs(D.imag).max() < 1e-9 else D


def modes(D):
    lam, vec = np.linalg.eigh(D)
    assert lam[0] > -1e-4                     # stable up to rounding
    return lam, np.sqrt(np.clip(lam, 0, None)), vec


def amplitudes(vec, n, ks):
    F = np.exp(-2j * np.pi * np.asarray(ks) @ grid(n).T) / n**1.5
    return np.tensordot(F, vec.reshape(n**3, 9, -1), 1)


def weights(vec, n, ks):
    return (np.abs(amplitudes(vec, n, ks)) ** 2).sum(1)


def alloy(n, rng):
    return rng.permutation(np.repeat([m_Hf, m_Zr], n**3 // 2))


n, N = 4, 64
cells = grid(n)
rng = np.random.default_rng(7)
Q = np.array([.031, .067, .113])              # generic supercell wavevector
X = np.array([0, .5, .5])
zero = np.zeros(3)
iX = int(np.ravel_multi_index((0, 2, 2), (n, n, n)))
ks0, ksQ = cells / n, Q + cells / n
masses = alloy(n, rng)

# Disordered cell at generic Q: explicit translations against the Fourier formula
_, _, vec = modes(dynamical(n, masses, Q))
W = weights(vec, n, ksQ)
field = vec.reshape(N, 9, -1)
overlap = []
for m in cells:
    source = cells - m
    home = source % n
    j = np.ravel_multi_index(home.T, (n, n, n))
    wrap = np.exp(2j * np.pi * (source - home) @ Q)
    overlap.append((field.conj() * field[j] * wrap[:, None, None]).sum((0, 1)))
W_translation = np.exp(2j * np.pi * ksQ @ cells.T) @ np.array(overlap) / N
assert np.allclose(W, W_translation, atol=1e-10)
err_mode = np.abs(W.sum(0) - 1).max()
err_k = np.abs(W.sum(1) - 9).max()
assert err_mode < 1e-10 and err_k < 1e-9

# Ordered crystal: weights must be 0 or 1 and give the primitive-cell bands
_, nu, vec = modes(dynamical(n, np.full(N, m_Hf), Q))
W = weights(vec, n, ksQ)
assert np.minimum(W, abs(1 - W)).max() < 1e-6
band_error = 0.0
for i, k in enumerate(ksQ):
    _, nu_primitive, _ = modes(dynamical(1, np.array([m_Hf]), k))
    chosen = nu[W[i] > .5]
    assert len(chosen) == 9
    band_error = max(band_error, abs(chosen - nu_primitive).max())
assert band_error < 1e-6
W_wrong = weights(vec, n, ks0)                # G used in place of Q + G
assert np.allclose(W_wrong.sum(0), 1, atol=1e-10)
wrong_max = W_wrong.max()
assert wrong_max < .9

# Ordered crystal at Q = 0: only sums over degenerate modes are integers
lam, nu, vec = modes(dynamical(n, np.full(N, m_Hf), zero))
W = weights(vec, n, ks0)
for group in np.split(np.arange(9 * N), np.where(np.diff(lam) > 1e-3)[0] + 1):
    total = W[:, group].sum(1)
    assert np.allclose(total, np.round(total), atol=1e-5)
shared = W.max(0).min()
assert shared < .51

# Ordered crystal with a polar distortion: only k and k + X may mix
delta = 0.4e-10
_, _, vec = modes(dynamical(n, np.full(N, m_Hf), Q, polar=delta))
W = weights(vec, n, ksQ)
partner = np.ravel_multi_index(((cells + [0, 2, 2]) % n).T, (n, n, n))
assert np.allclose((W + W[partner]).max(0), 1, atol=1e-6)
polar_leak = (1 - W.max(0)).mean()
assert polar_leak > 1e-3

# Disordered alloy at Q = 0
D = dynamical(n, masses, zero)
lam, nu, vec = modes(D)
W = weights(vec, n, ks0)
assert np.allclose(W.sum(0), 1, atol=1e-10)
mean_m = masses.mean()
acoustic = 1 - np.sqrt(masses).var() / (mean_m + 2 * m_O)
assert np.allclose(W[0, :3], acoustic, atol=1e-6)
nu_raman = np.sqrt((4 * k_MO / 3 + 4 * k_OO) / (m_O * u) / unit)
raman = abs(nu - nu_raman) < 1e-5
assert abs(W[0, raman].sum() - 3) < 1e-6      # untouched by mass disorder

all_m = np.repeat(np.column_stack([masses, np.full((N, 2), m_O)]).ravel(), 3)
disp = vec / np.sqrt(all_m)[:, None]
disp /= np.linalg.norm(disp, axis=0)
W_disp = weights(disp, n, ks0)
assert np.allclose(W_disp.sum(0), 1, atol=1e-10)
assert np.allclose(W_disp[0, :3], 1, atol=1e-6)
disp_sum = W_disp.sum(1)
assert abs(disp_sum - 9).max() > 1e-3

# First moment against the closed spring-model trace
moment = (2 * (4 * k_MO + 6 * k_OO) / m_O
          + (8 * k_MO + 12 * k_MM) * (1 / masses).mean()) * np.ones(N)
for s1, s2, d, v, k0 in bonds:
    if s1 == 0 and s2 == 0:
        j = np.ravel_multi_index(((cells + d) % n).T, (n, n, n))
        moment -= k0 * np.cos(2 * np.pi * ks0 @ d) * (masses * masses[j]) ** -.5 @ np.ones(N) / N \
            if False else k0 * np.cos(2 * np.pi * ks0 @ d) * np.mean((masses * masses[j]) ** -.5)
moment /= u * unit
assert np.allclose(W @ lam, moment, rtol=1e-9)

# Spectral function from a linear solve, without eigenvectors
z = 150.0**2 + 2000j
B = np.kron(np.exp(2j * np.pi * cells @ X)[:, None] / n**1.5, np.eye(9))
green = np.trace(B.conj().T @ np.linalg.solve(z * np.eye(9 * N) - D, B))
assert abs(green - (W[iX] / (z - lam)).sum()) < 1e-8 * abs(green)


def reference(k):
    """Virtual-crystal bands (mean cation mass), grouped by degeneracy."""
    _, f, e = modes(dynamical(1, np.array([mean_m]), k))
    groups = np.split(np.arange(9), np.where(np.diff(f) > .05)[0] + 1)
    return [(f[g].mean(), e[:, g]) for g in groups]


def band_weight(vec, n, k, e):
    amp = amplitudes(vec, n, [k])[0]
    return (np.abs(e.conj().T @ amp) ** 2).sum(0) / e.shape[1]


def mean_width(nu, w):
    assert abs(w.sum() / round(w.sum()) - 1) < 1e-8
    mean = (w * nu).sum() / w.sum()
    return mean, np.sqrt((w * (nu - mean) ** 2).sum() / w.sum())


def pooled(solutions, n, k, e):
    f = np.concatenate([s[0] for s in solutions])
    w = np.concatenate([band_weight(s[1], n, k, e) for s in solutions])
    each = [mean_width(s[0], band_weight(s[1], n, k, e))[0] for s in solutions]
    return (*mean_width(f, w), np.std(each, ddof=1) / len(each) ** .5)


large = [(nu, vec)]
for _ in range(5):
    large.append(modes(dynamical(n, alloy(n, rng), zero))[1:])
small = [modes(dynamical(2, alloy(2, rng), zero))[1:] for _ in range(48)]
ref_G, ref_X = reference(zero), reference(X)
nu_TO = np.sqrt(8 * k_MO / 3 * (1 / mean_m + 1 / (2 * m_O)) / u / unit)
assert min(abs(f - nu_TO) for f, _ in ref_G) < 1e-6
e_raman = min(ref_G, key=lambda g: abs(g[0] - nu_raman))[1]
assert e_raman.shape[1] == 3

# Sizes of neglected effects
softening = 0.10
scale = np.where(masses == m_Zr, 1 - softening, 1.0)
_, f, v = modes(dynamical(n, masses, zero, scale=scale))
soft_line = mean_width(f, band_weight(v, n, zero, e_raman))
_, f, v = modes(dynamical(n, masses, zero, polar=delta))
polar_line = mean_width(f, band_weight(v, n, zero, e_raman))
naive = np.zeros(9 * N)                       # shifted positions put in the phases
moved = polar_shift(n, delta) @ np.linalg.inv(prim)
for s in range(3):
    F = np.exp(-2j * np.pi * ks0 @ (cells + moved[:, s]).T) / n**1.5
    part = v.reshape(N, 3, 3, -1)[:, s]
    naive += (np.abs(np.tensordot(F, part, 1)) ** 2).sum((0, 1))
assert abs(naive - 1).max() > .01

charge, eps_inf, T = 5.0, 5.0, 300.0
strength = C.e**2 / (C.epsilon_0 * eps_inf * a**3 / 4) / u / unit
nu_LO = np.sqrt(nu_TO**2 + strength * charge**2 * (1 / mean_m + 1 / (2 * m_O)))
polar_vector = np.kron(np.array([charge, -charge / 2, -charge / 2])
                       / np.sqrt([mean_m, m_O, m_O]), [1, 0, 0])
D_LO = dynamical(1, np.array([mean_m]), zero) + strength * np.outer(polar_vector, polar_vector)
assert abs(modes(D_LO)[1] - nu_LO).min() < 1e-6
P_nominal = 4 * charge / 2 * C.e * delta / a**3 * 100
omega = nu[3:] * np.sqrt(unit)
oxygen = (vec.reshape(N, 3, 3, -1)[:, 1:, :, 3:] ** 2).sum((0, 1, 2))
u2 = (oxygen * C.hbar / (2 * m_O * u * omega)
      / np.tanh(C.hbar * omega / (2 * C.k * T))).sum() / (6 * N)
gruneisen, expansion = 2.0, 2e-5

print(f"lattice constant {a*1e9:.2f} nm; atoms {3*N}; modes {9*N}; k points {N}")
print(f"springs M-O, O-O, M-M: {k_MO:.0f}, {k_OO:.0f}, {k_MM:.0f} N/m")
print(f"masses Hf, Zr, O: {m_Hf}, {m_Zr}, {m_O} u; mean cation {mean_m:.3f} u")
print(f"generic Q (fractions): {Q[0]}, {Q[1]}, {Q[2]}")
print(f"largest |mode total - 1|: {err_mode:.1e}")
print(f"largest |sum over modes at one k - 9|: {err_k:.1e}")
print(f"ordered cell, largest band error: {band_error:.1e} cm^-1")
print(f"wrong phase, ordered cell: largest single weight {wrong_max:.3f}")
print(f"ordered Q=0, smallest value of a mode's top weight in the solver basis: {shared:.3f}")
print(f"mass-weighted Gamma weight of uniform translation: {acoustic:.4f}")
print(f"displacement weights, one alloy, sum over modes: {disp_sum.min():.3f} to {disp_sum.max():.3f}")
print(f"shifted-position phases, one alloy and k set, mode totals: {naive.min():.3f} to {naive.max():.3f}")
candidates = np.where(nu < 1.2 * ref_X[0][0])[0]
J = candidates[np.argmax(W[iX, candidates])]
others = np.sort(np.delete(W[:, J], iX))[::-1]
print(f"example mode: number {J+1}, frequency {nu[J]:.2f} cm^-1")
print(f"  weight at X {W[iX, J]:.4f}; next largest {others[0]:.4f}")
print(f"  other {N-2} weights together {others[1:].sum():.4f}; total {W[:, J].sum():.4f}")
print(f"  effective number of k points 1/sum W^2: {1/(W[:, J]**2).sum():.2f}")
print(f"root of mean squared frequency at X, all 9 bands: {np.sqrt(moment[iX]/9):.2f} cm^-1")
print("bands, 6 alloys: virtual crystal | mean | rms width | error of mean (cm^-1)")
for name, k, ref in (("Gamma", zero, ref_G), ("X", X, ref_X)):
    for f0, e in ref:
        mean, width, error = pooled(large, n, k, e)
        print(f"  {name} x{e.shape[1]}: {f0:.2f} | {mean:.2f} | {width:.2f} | {error:.2f}")
mean, width, error = pooled(small, 2, X, ref_X[0][1])
print(f"lowest X band, 48 alloys of 2x2x2: mean {mean:.2f}, width {width:.2f} cm^-1")
print(f"Raman mode formula: {nu_raman:.2f} cm^-1")
print(f"Zr-O springs {softening*100:.0f}% softer: Raman mean {soft_line[0]:.2f}, width {soft_line[1]:.2f} cm^-1")
print(f"polar shift {delta*1e9:.3f} nm, spring power {power:.0f}; nominal P {P_nominal:.1f} uC/cm2")
print(f"  Raman pattern: mean {polar_line[0]:.1f}, rms spread {polar_line[1]:.1f} cm^-1")
print(f"  ordered polar cell at the generic Q: mean weight outside the main k {polar_leak:.3f}")
print(f"rough cation charge {charge:.1f} e, eps_inf {eps_inf:.1f}: TO {nu_TO:.1f}, LO {nu_LO:.1f} cm^-1")
print(f"oxygen rms motion per axis in this small cell at {T:.0f} K: {u2**.5*1e9:.5f} nm")
print(f"  relative to M-O bond {a*3**.5/4*1e9:.4f} nm: {100*u2**.5/(a*3**.5/4):.2f} %")
print(f"rough Grueneisen {gruneisen:.1f} (not from the spring law), volume expansion {expansion:.0e} /K:")
print(f"  Raman softening up to {T:.0f} K about {gruneisen*expansion*T*nu_raman:.1f} cm^-1")
print("all good")
```

It prints:

```
lattice constant 0.51 nm; atoms 192; modes 576; k points 64
springs M-O, O-O, M-M: 60, 60, 40 N/m
masses Hf, Zr, O: 178.49, 91.224, 15.999 u; mean cation 134.857 u
generic Q (fractions): 0.031, 0.067, 0.113
largest |mode total - 1|: 2.7e-15
largest |sum over modes at one k - 9|: 3.6e-15
ordered cell, largest band error: 1.3e-12 cm^-1
wrong phase, ordered cell: largest single weight 0.384
ordered Q=0, smallest value of a mode's top weight in the solver basis: 0.044
mass-weighted Gamma weight of uniform translation: 0.9783
displacement weights, one alloy, sum over modes: 8.040 to 9.721
shifted-position phases, one alloy and k set, mode totals: 0.937 to 1.070
example mode: number 131, frequency 208.38 cm^-1
  weight at X 0.1188; next largest 0.0492
  other 62 weights together 0.8320; total 1.0000
  effective number of k points 1/sum W^2: 27.29
root of mean squared frequency at X, all 9 bands: 398.55 cm^-1
bands, 6 alloys: virtual crystal | mean | rms width | error of mean (cm^-1)
  Gamma x3: 0.00 | 4.40 | 31.42 | 0.04
  Gamma x3: 324.05 | 326.33 | 21.62 | 0.00
  Gamma x3: 582.64 | 582.64 | 0.00 | 0.00
  X x2: 186.19 | 194.04 | 33.94 | 0.04
  X x1: 245.79 | 255.48 | 39.83 | 0.05
  X x3: 291.32 | 291.32 | 0.00 | 0.00
  X x1: 582.64 | 582.64 | 0.00 | 0.00
  X x2: 587.44 | 587.79 | 11.75 | 0.00
lowest X band, 48 alloys of 2x2x2: mean 193.97, width 34.88 cm^-1
Raman mode formula: 582.64 cm^-1
Zr-O springs 10% softer: Raman mean 578.98, width 3.77 cm^-1
polar shift 0.040 nm, spring power 6; nominal P 48.3 uC/cm2
  Raman pattern: mean 581.2, rms spread 48.3 cm^-1
  ordered polar cell at the generic Q: mean weight outside the main k 0.248
rough cation charge 5.0 e, eps_inf 5.0: TO 324.0, LO 626.0 cm^-1
oxygen rms motion per axis in this small cell at 300 K: 0.00615 nm
  relative to M-O bond 0.2208 nm: 2.78 %
rough Grueneisen 2.0 (not from the spring law), volume expansion 2e-05 /K:
  Raman softening up to 300 K about 7.0 cm^-1
all good
```
